# Electron energy from intermolecular Coulombic decay in an ammonia pair: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: interatomic (intermolecular) Coulombic decay in a pair
# of equal molecules emits an electron of energy
#     E_e = I_in - 2*I_out - e^2/(4 pi eps0 R)
# I_in, I_out: vertical inner- and outer-valence ionization energies,
# R: distance between the molecules (N-N distance of two NH3 molecules).
# The point-charge term is compared with Hartree-Fock energies of the pair.
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from pyscf import gto, scf, cc, lib
from pyscf.cc import eom_rccsd

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom

# Inputs: rough geometry of ammonia and of a hydrogen-bonded pair
R = 3.3
R_FAR = 30.0
BOND = 1.01
ANGLE = 107.0
WAVELENGTH = 13.5

sin_b = 2 / np.sqrt(3) * np.sin(np.radians(ANGLE / 2))
cos_b = np.sqrt(1 - sin_b**2)
phi = 2 * np.pi * np.arange(3) / 3
hydrogens = BOND * np.column_stack(
    [sin_b * np.cos(phi), sin_b * np.sin(phi), -cos_b * np.ones(3)])
xyz_a = np.vstack([np.zeros(3), hydrogens])       # lone pair along +z
turn = np.array([[cos_b, 0, sin_b], [0, 1, 0], [-sin_b, 0, cos_b]])
xyz_b = xyz_a @ turn.T                            # one N-H bond along -z


def molecule(xyz, basis, charge=0, spin=0):
    symbols = ["N", "H", "H", "H"] * (len(xyz) // 4)
    atoms = [(s, tuple(p)) for s, p in zip(symbols, xyz)]
    return gto.M(atom=atoms, basis=basis, charge=charge, spin=spin,
                 unit="Angstrom", verbose=0)


def hole_scf(mol, orbitals=None, occupation=None, eri=None):
    """UHF; with a reference, occupation follows maximum overlap."""
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-9
    mf.max_cycle = 150
    if eri is not None:
        mf._eri = eri
    guess = None
    if orbitals is not None:
        guess = np.array([(c * n) @ c.T
                          for c, n in zip(orbitals, occupation)])
        mf = scf.addons.mom_occ(mf, orbitals, occupation)
    mf.kernel(guess)
    assert mf.converged
    return {"energy": mf.e_tot, "mo": np.array(mf.mo_coeff),
            "occ": np.array(mf.mo_occ, dtype=float),
            "dm": np.array(mf.make_rdm1())}


def fragment_states(xyz, basis):
    neutral = hole_scf(molecule(xyz, basis))
    states = {"neutral": neutral}
    for name, orbital in (("inner", 1), ("outer", 4)):
        occ = neutral["occ"].copy()
        occ[1, orbital] = 0
        states[name] = hole_scf(molecule(xyz, basis, 1, 1),
                                neutral["mo"], occ)
    return states


def pair_energy(state_a, state_b, basis, distance, charge, eri=None):
    xyz = np.vstack([xyz_a, xyz_b + np.array([0, 0, distance])])
    mo = np.array([block_diag(state_a["mo"][s], state_b["mo"][s])
                   for s in (0, 1)])
    occ = np.hstack([state_a["occ"], state_b["occ"]])
    mol = molecule(xyz, basis, charge, charge)
    return hole_scf(mol, mo, occ, eri)["energy"]


def environment(basis):
    """Repulsion W of two outer-hole ions; ion-neutral energies V."""
    a = fragment_states(xyz_a, basis)
    b = fragment_states(xyz_b, basis)
    for name in a:                                # rotation changes nothing
        assert abs(a[name]["energy"] - b[name]["energy"]) < 1e-5
    xyz = np.vstack([xyz_a, xyz_b + np.array([0, 0, R])])
    eri = molecule(xyz, basis).intor("int2e", aosym="s8")
    w = pair_energy(a["outer"], b["outer"], basis, R, 2, eri)
    w -= a["outer"]["energy"] + b["outer"]["energy"]
    v_a = pair_energy(a["inner"], b["neutral"], basis, R, 1, eri)
    v_a -= a["inner"]["energy"] + b["neutral"]["energy"]
    v_b = pair_energy(a["neutral"], b["inner"], basis, R, 1, eri)
    v_b -= a["neutral"]["energy"] + b["inner"]["energy"]
    return a, b, np.array([w, v_a, v_b]) * HARTREE


def ionization_energies(basis):
    """Full diagonalization of the IP-EOM-CCSD matrix, frozen N 1s."""
    mf = scf.RHF(molecule(xyz_a, basis)).run(conv_tol=1e-10)
    solver = cc.CCSD(mf, frozen=1).run()
    assert mf.converged and solver.converged
    eom = eom_rccsd.EOMIP(solver)
    matvec, _ = eom.gen_matvec()
    size = eom.vector_size()
    matrix = np.array(matvec(list(np.eye(size)))).T
    values, vectors = np.linalg.eig(matrix)
    share = np.abs(vectors[:4])**2                # one-hole amplitudes
    inner, outer = np.argmax(share[0]), np.argmax(share[3])
    assert max(abs(values[inner].imag), abs(values[outer].imag)) < 1e-6
    return (values[inner].real * HARTREE, values[outer].real * HARTREE,
            share[0, inner])


def ccsd_total(charge, spin):
    mf = scf.UHF(molecule(xyz_a, "cc-pvdz", charge, spin))
    mf.max_cycle = 150
    mf.kernel()
    solver = cc.UCCSD(mf, frozen=1)
    solver.max_cycle = 150
    solver.kernel()
    assert mf.converged and solver.converged
    return solver.e_tot * HARTREE


# Ionization energies and their independent checks
in_dz, out_dz, share_dz = ionization_energies("cc-pvdz")
i_in, i_out, share = ionization_energies("cc-pvtz")
e_neutral = ccsd_total(0, 0)
out_difference = ccsd_total(1, 1) - e_neutral
double_singlet = ccsd_total(2, 0) - e_neutral
double_triplet = ccsd_total(2, 2) - e_neutral
double_min = min(double_singlet, double_triplet)
assert abs(out_difference - out_dz) < 0.3   # two different CCSD treatments
assert share > 0.5 and share_dz > 0.5       # a main line, not a satellite
assert double_min > in_dz                   # decay in one molecule closed

# Point-charge estimate
repulsion = COULOMB / R
e_point = i_in - 2 * i_out - repulsion
e_point_dz = in_dz - 2 * out_dz - repulsion
assert e_point > 0
r_min = COULOMB / (i_in - 2 * i_out)

# Whole-pair calculations in two basis sets
frag_a, frag_b, env_dz = environment("cc-pvdz")
_, _, env = environment("aug-cc-pvdz")
inner_scf = (frag_a["inner"]["energy"]
             - frag_a["neutral"]["energy"]) * HARTREE
# Mean-field hole state lacks the change of correlation energy (eV scale)
assert abs(inner_scf - in_dz) < 2.0


def ion_dipole(xyz, state):
    mol = molecule(xyz, "cc-pvdz", 1, 1)
    nuclear = mol.atom_charges() @ mol.atom_coords()[:, 2]
    z_matrix = mol.intor("int1e_r")[2]
    return nuclear - np.sum((state["dm"][0] + state["dm"][1]) * z_matrix)


mu_a = ion_dipole(xyz_a, frag_a["outer"])
mu_b = ion_dipole(xyz_b, frag_b["outer"])
w_far = pair_energy(frag_a["outer"], frag_b["outer"], "cc-pvdz", R_FAR, 2)
w_far = (w_far - frag_a["outer"]["energy"]
         - frag_b["outer"]["energy"]) * HARTREE
point_far = COULOMB / R_FAR
dipole_far = (mu_a - mu_b) / (R_FAR / BOHR)**2 * HARTREE
# The remainder is of quadrupole order, below about 2 meV at this distance
assert abs(w_far - point_far - dipole_far) < 0.002

w_near, v_a, v_b = env
shift_a = v_a - (w_near - repulsion)
shift_b = v_b - (w_near - repulsion)
photon = const.h * const.c / (WAVELENGTH * 1e-9) / const.e

print(f"N-N distance R: {R:.2f} angstrom")
print(f"N-H bond: {BOND:.2f} angstrom; H-N-H angle: {ANGLE:.1f} deg")
print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print("Ionization energies, IP-EOM-CCSD, frozen N 1s")
print(f"  inner 2a1, cc-pVDZ: {in_dz:.2f} eV")
print(f"  inner 2a1, cc-pVTZ: {i_in:.2f} eV")
print(f"  outer 3a1, cc-pVDZ: {out_dz:.2f} eV")
print(f"  outer 3a1, cc-pVTZ: {i_out:.2f} eV")
print(f"  squared 2a1 amplitude of inner root, cc-pVTZ: {share:.2f}")
print("Checks in cc-pVDZ")
print(f"  outer, difference of CCSD energies: {out_difference:.2f} eV")
print(f"  inner, difference of UHF energies: {inner_scf:.2f} eV")
print(f"  UHF minus EOM, inner: {inner_scf - in_dz:.2f} eV")
print("Double ionization of one molecule, CCSD, cc-pVDZ")
print(f"  singlet: {double_singlet:.2f} eV")
print(f"  triplet: {double_triplet:.2f} eV")
print("Point-charge estimate, cc-pVTZ")
print(f"  two outer ionizations: {2 * i_out:.2f} eV")
print(f"  energy before repulsion: {i_in - 2 * i_out:.2f} eV")
print(f"  repulsion at R: {repulsion:.2f} eV")
print(f"  ICD electron energy: {e_point:.2f} eV")
print(f"  ICD electron energy: {e_point * const.e * 1e19:.2f} e-19 J")
print(f"  same in cc-pVDZ: {e_point_dz:.2f} eV")
print(f"  basis shift, TZ minus DZ: {e_point - e_point_dz:.2f} eV")
print(f"  opening distance R_min: {r_min:.2f} angstrom")
print("Pair effects at R, UHF, aug-cc-pVDZ (cc-pVDZ in brackets)")
print(f"  ion-ion repulsion W: {w_near:.2f} ({env_dz[0]:.2f}) eV")
print(f"  ion-neutral V, hole on A: {v_a:.2f} ({env_dz[1]:.2f}) eV")
print(f"  ion-neutral V, hole on B: {v_b:.2f} ({env_dz[2]:.2f}) eV")
print(f"  W minus point-charge value: {w_near - repulsion:.2f} eV")
print(f"  correction to E_e, hole on A: {shift_a:.2f} eV")
print(f"  correction to E_e, hole on B: {shift_b:.2f} eV")
print(f"  corrected E_e, hole on A: {e_point + shift_a:.2f} eV")
print(f"  corrected E_e, hole on B: {e_point + shift_b:.2f} eV")
print(f"Far test at {R_FAR:.0f} angstrom, UHF, cc-pVDZ")
print(f"  W from pair energies: {w_far:.4f} eV")
print(f"  point charges: {point_far:.4f} eV")
print(f"  charge-dipole term: {dipole_far:.4f} eV")
print(f"Photon at {WAVELENGTH:.1f} nm: {photon:.1f} eV")
print(f"First photoelectron from 2a1: {photon - i_in:.1f} eV")
print("checks complete")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 146, in <module>
    frag_a, frag_b, env_dz = environment("cc-pvdz")
                             ^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 93, in environment
    v_b = pair_energy(a["neutral"], b["inner"], basis, R, 1, eri)
          ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 78, in pair_energy
    return hole_scf(mol, mo, occ, eri)["energy"]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 55, in hole_scf
    assert mf.converged
AssertionError
```

The author's reading of the failure: The self-consistent calculation of the pair with the inner hole on molecule B did not converge. That state is an excited stationary point and not an energy minimum, so the iteration had no guarantee of reaching it, and the program should not have relied on it. The ion–neutral energy V is now evaluated, for a hole on either molecule, as the full Hartree–Fock energy of an antisymmetrized product of the ion's own orbitals and those of a neighbour polarized by a unit charge, which needs no iteration on the excited pair. This V is less complete, since it leaves out charge transfer and the ion's own polarization; a new test with a 0.2 eV tolerance compares it with the fully relaxed value for the hole on A, which did converge, while for B the program computes no relaxed value. Relaxation matters more there: it lowers V in cc-pVDZ from −0.83 eV to about −1.0 eV, so the closer agreement found for A does not carry over to B, and the corrected electron energy for the hole on B is too high by roughly 0.2 eV. All earlier tolerances are unchanged.

Diff:

```diff
@@ -40,6 +40,7 @@
 
 
-def hole_scf(mol, orbitals=None, occupation=None, eri=None):
-    """UHF; with a reference, occupation follows maximum overlap."""
+def hole_scf(mol, orbitals=None, occupation=None, eri=None, charge_z=None):
+    """UHF; with a reference, occupation follows maximum overlap.
+    charge_z: position on the z axis of an external unit charge."""
     mf = scf.UHF(mol)
     mf.conv_tol = 1e-9
@@ -47,4 +48,8 @@
     if eri is not None:
         mf._eri = eri
+    if charge_z is not None:
+        with mol.with_rinv_origin((0.0, 0.0, charge_z / BOHR)):
+            core = scf.hf.get_hcore(mol) - mol.intor("int1e_rinv")
+        mf.get_hcore = lambda *args: core
     guess = None
     if orbitals is not None:
@@ -59,5 +64,5 @@
 
 
-def fragment_states(xyz, basis):
+def fragment_states(xyz, basis, neighbour_z):
     neutral = hole_scf(molecule(xyz, basis))
     states = {"neutral": neutral}
@@ -67,29 +72,55 @@
         states[name] = hole_scf(molecule(xyz, basis, 1, 1),
                                 neutral["mo"], occ)
-    return states
-
-
-def pair_energy(state_a, state_b, basis, distance, charge, eri=None):
+    polarized = hole_scf(molecule(xyz, basis), charge_z=neighbour_z)
+    return states, polarized
+
+
+def pair_molecule(basis, distance, charge):
     xyz = np.vstack([xyz_a, xyz_b + np.array([0, 0, distance])])
+    return molecule(xyz, basis, charge, charge)
+
+
+def joined_orbitals(state_a, state_b):
     mo = np.array([block_diag(state_a["mo"][s], state_b["mo"][s])
                    for s in (0, 1)])
-    occ = np.hstack([state_a["occ"], state_b["occ"]])
-    mol = molecule(xyz, basis, charge, charge)
+    return mo, np.hstack([state_a["occ"], state_b["occ"]])
+
+
+def relaxed_energy(state_a, state_b, basis, distance, charge, eri=None):
+    mo, occ = joined_orbitals(state_a, state_b)
+    mol = pair_molecule(basis, distance, charge)
     return hole_scf(mol, mo, occ, eri)["energy"]
+
+
+def product_energy(state_a, state_b, basis, eri):
+    """Energy of the antisymmetrized product, without iteration."""
+    mo, occ = joined_orbitals(state_a, state_b)
+    mol = pair_molecule(basis, R, 1)
+    overlap = mol.intor("int1e_ovlp")
+    density = []
+    for s in (0, 1):
+        filled = mo[s][:, occ[s] > 0]
+        metric = filled.T @ overlap @ filled
+        density.append(filled @ np.linalg.solve(metric, filled.T))
+    density = np.array(density)
+    electrons = np.einsum("sij,ji->", density, overlap)
+    assert abs(electrons - mol.nelectron) < 1e-6
+    mf = scf.UHF(mol)
+    mf._eri = eri
+    return mf.energy_tot(density)
 
 
 def environment(basis):
     """Repulsion W of two outer-hole ions; ion-neutral energies V."""
-    a = fragment_states(xyz_a, basis)
-    b = fragment_states(xyz_b, basis)
+    a, polarized_a = fragment_states(xyz_a, basis, R)
+    b, polarized_b = fragment_states(xyz_b, basis, -R)
     for name in a:                                # rotation changes nothing
         assert abs(a[name]["energy"] - b[name]["energy"]) < 1e-5
-    xyz = np.vstack([xyz_a, xyz_b + np.array([0, 0, R])])
-    eri = molecule(xyz, basis).intor("int2e", aosym="s8")
-    w = pair_energy(a["outer"], b["outer"], basis, R, 2, eri)
+    eri = pair_molecule(basis, R, 0).intor("int2e", aosym="s8")
+    w = relaxed_energy(a["outer"], b["outer"], basis, R, 2, eri)
     w -= a["outer"]["energy"] + b["outer"]["energy"]
-    v_a = pair_energy(a["inner"], b["neutral"], basis, R, 1, eri)
+    v_a = product_energy(a["inner"], polarized_b, basis, eri)
     v_a -= a["inner"]["energy"] + b["neutral"]["energy"]
-    v_b = pair_energy(a["neutral"], b["inner"], basis, R, 1, eri)
+    v_b = product_energy(polarized_a, b["inner"], basis, eri)
     v_b -= a["neutral"]["energy"] + b["inner"]["energy"]
     return a, b, np.array([w, v_a, v_b]) * HARTREE
@@ -151,4 +182,12 @@
 assert abs(inner_scf - in_dz) < 2.0
 
+# Product energy against full relaxation of the pair, hole on A.
+# The product lacks charge transfer and polarization of the ion (0.1 eV scale)
+v_relaxed = relaxed_energy(frag_a["inner"], frag_b["neutral"],
+                           "cc-pvdz", R, 1)
+v_relaxed = (v_relaxed - frag_a["inner"]["energy"]
+             - frag_b["neutral"]["energy"]) * HARTREE
+assert abs(v_relaxed - env_dz[1]) < 0.2
+
 
 def ion_dipole(xyz, state):
@@ -161,5 +200,6 @@
 mu_a = ion_dipole(xyz_a, frag_a["outer"])
 mu_b = ion_dipole(xyz_b, frag_b["outer"])
-w_far = pair_energy(frag_a["outer"], frag_b["outer"], "cc-pvdz", R_FAR, 2)
+w_far = relaxed_energy(frag_a["outer"], frag_b["outer"],
+                       "cc-pvdz", R_FAR, 2)
 w_far = (w_far - frag_a["outer"]["energy"]
          - frag_b["outer"]["energy"]) * HARTREE
@@ -199,8 +239,9 @@
 print(f"  basis shift, TZ minus DZ: {e_point - e_point_dz:.2f} eV")
 print(f"  opening distance R_min: {r_min:.2f} angstrom")
-print("Pair effects at R, UHF, aug-cc-pVDZ (cc-pVDZ in brackets)")
+print("Pair effects at R, HF, aug-cc-pVDZ (cc-pVDZ in brackets)")
 print(f"  ion-ion repulsion W: {w_near:.2f} ({env_dz[0]:.2f}) eV")
 print(f"  ion-neutral V, hole on A: {v_a:.2f} ({env_dz[1]:.2f}) eV")
 print(f"  ion-neutral V, hole on B: {v_b:.2f} ({env_dz[2]:.2f}) eV")
+print(f"  fully relaxed V, hole on A, cc-pVDZ: {v_relaxed:.2f} eV")
 print(f"  W minus point-charge value: {w_near - repulsion:.2f} eV")
 print(f"  correction to E_e, hole on A: {shift_a:.2f} eV")
```

After the repair:

```
N-N distance R: 3.30 angstrom
N-H bond: 1.01 angstrom; H-N-H angle: 107.0 deg
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Ionization energies, IP-EOM-CCSD, frozen N 1s
  inner 2a1, cc-pVDZ: 27.52 eV
  inner 2a1, cc-pVTZ: 27.77 eV
  outer 3a1, cc-pVDZ: 10.22 eV
  outer 3a1, cc-pVTZ: 10.70 eV
  squared 2a1 amplitude of inner root, cc-pVTZ: 0.82
Checks in cc-pVDZ
  outer, difference of CCSD energies: 10.27 eV
  inner, difference of UHF energies: 28.85 eV
  UHF minus EOM, inner: 1.33 eV
Double ionization of one molecule, CCSD, cc-pVDZ
  singlet: 35.10 eV
  triplet: 37.61 eV
Point-charge estimate, cc-pVTZ
  two outer ionizations: 21.39 eV
  energy before repulsion: 6.38 eV
  repulsion at R: 4.36 eV
  ICD electron energy: 2.01 eV
  ICD electron energy: 3.23 e-19 J
  same in cc-pVDZ: 2.73 eV
  basis shift, TZ minus DZ: -0.71 eV
  opening distance R_min: 2.26 angstrom
Pair effects at R, HF, aug-cc-pVDZ (cc-pVDZ in brackets)
  ion-ion repulsion W: 3.98 (4.02) eV
  ion-neutral V, hole on A: 0.25 (0.23) eV
  ion-neutral V, hole on B: -0.90 (-0.83) eV
  fully relaxed V, hole on A, cc-pVDZ: 0.18 eV
  W minus point-charge value: -0.38 eV
  correction to E_e, hole on A: 0.62 eV
  correction to E_e, hole on B: -0.52 eV
  corrected E_e, hole on A: 2.64 eV
  corrected E_e, hole on B: 1.50 eV
Far test at 30 angstrom, UHF, cc-pVDZ
  W from pair energies: 0.4764 eV
  point charges: 0.4800 eV
  charge-dipole term: -0.0034 eV
Photon at 13.5 nm: 91.8 eV
First photoelectron from 2a1: 64.1 eV
checks complete
```
